# Stopping at a Target Error Bar Biases Skewed Local Energies: a program that tests the result

```python
# Result under test: stopping a Monte Carlo run at the first N with
# (standard error) <= target biases the mean of a skewed local energy:
#     bias = <mean_N> - E = -Cov(N, mean_N) / <N>      (Wald identity)
# and, for finite moments and a small target,
#     bias ~ -mu3 / (sigma^2 n_star),   n_star = sigma^2 / target^2.
# E, sigma, mu3: mean, standard deviation, third central moment of E_L.
# Heavy-tailed model: hydrogen atom, psi = exp(-zeta r), hartree units.
# Light-tailed model: 3D oscillator, psi = exp(-alpha r^2/2), units hbar*omega.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import gammainc
from scipy.constants import physical_constants

rng = np.random.default_rng(20417)
N_MIN = 30


def hydrogen_energy(r, zeta):
    return -zeta**2 / 2 + (zeta - 1) / r


def oscillator_energy(r, alpha):
    return 1.5 * alpha + (1 - alpha**2) * r**2 / 2


def hydrogen_draw(zeta):
    return lambda shape: hydrogen_energy(
        rng.standard_gamma(3.0, shape) / (2 * zeta), zeta)


def stopped_runs(draw, target, runs, cut=-np.inf, chunk=64):
    """Lengths, means, standard errors and counts of E_L < cut at the stop."""
    length = np.zeros(runs, dtype=int)
    mean, error, outliers = np.zeros(runs), np.zeros(runs), np.zeros(runs)
    active = np.arange(runs)
    sum1, sum2, low = np.zeros(runs), np.zeros(runs), np.zeros(runs)
    done = 0
    while active.size:
        x = draw((active.size, chunk))
        c1 = sum1[:, None] + np.cumsum(x, axis=1)
        c2 = sum2[:, None] + np.cumsum(x * x, axis=1)
        ck = low[:, None] + np.cumsum(x < cut, axis=1)
        n = done + np.arange(1, chunk + 1)
        var_mean = (c2 - c1**2 / n) / (n * np.maximum(n - 1, 1))
        ok = (var_mean <= target**2) & (n >= N_MIN)
        hit = ok.any(axis=1)
        rows = np.flatnonzero(hit)
        cols = ok[rows].argmax(axis=1)
        ids = active[rows]
        length[ids] = n[cols]
        mean[ids] = c1[rows, cols] / n[cols]
        error[ids] = np.sqrt(var_mean[rows, cols])
        outliers[ids] = ck[rows, cols]
        keep = ~hit
        active = active[keep]
        sum1, sum2, low = c1[keep, -1], c2[keep, -1], ck[keep, -1]
        done += chunk
    return length, mean, error, outliers


def standard_error(values):
    return values.std(ddof=1) / np.sqrt(values.size)


def reduced_bias(length, deviation):
    """Bias with the zero-mean quantity N*(mean_N - E) as control variate."""
    terms = (1 - length / length.mean()) * deviation
    return terms.mean(), standard_error(terms)


# Local energies from the Hamiltonians, by symbolic differentiation
r, z, a = sp.symbols("r zeta alpha", positive=True)
for psi, potential, formula in (
        (sp.exp(-z * r), -1 / r, -z**2 / 2 + (z - 1) / r),
        (sp.exp(-a * r**2 / 2), r**2 / 2,
         sp.Rational(3, 2) * a + (1 - a**2) * r**2 / 2)):
    h_psi = -(sp.diff(psi, r, 2) + 2 * sp.diff(psi, r) / r) / 2 + potential * psi
    assert sp.simplify(h_psi / psi - formula) == 0

# Exact mean and spread of the hydrogen local energy, by quadrature
model = {}
for zeta in (0.8, 1.2):
    def density(x):
        return 4 * zeta**3 * x**2 * np.exp(-2 * zeta * x)
    m1 = quad(lambda x: hydrogen_energy(x, zeta) * density(x), 0, np.inf)[0]
    m2 = quad(lambda x: (hydrogen_energy(x, zeta) - m1)**2 * density(x),
              0, np.inf)[0]
    exact, sigma = zeta**2 / 2 - zeta, zeta * abs(zeta - 1)
    assert abs(m1 - exact) < 1e-7 and abs(np.sqrt(m2) - sigma) < 1e-7
    # scaled third moment gained per decade of inner cut-off, far in the
    # tail (r much smaller than 1/zeta): sign * 4 ln 10
    gain = quad(lambda x: ((hydrogen_energy(x, zeta) - exact) / sigma)**3
                * density(x), 1e-5 / zeta, 1e-4 / zeta)[0]
    assert abs(gain / (np.sign(zeta - 1) * 4 * np.log(10)) - 1) < 1e-3
    model[zeta] = (exact, sigma)
    print(f"zeta={zeta}: exact E = {exact:.4f} Ha, sigma = {sigma:.4f} Ha")
    print(f"  scaled third moment gained per far-tail decade of cut-off = {gain:.3f}")

# Main heavy-tailed experiment
target, runs = 0.01, 20000
E, sigma = model[0.8]
cut = E - 9 * sigma
r_cut = (0.8 - 1) / (cut + 0.8**2 / 2)
p_out = gammainc(3, 2 * 0.8 * r_cut)
N, mean, err, K = stopped_runs(hydrogen_draw(0.8), target, runs, cut)
dev = mean - E
bias, bias_se = dev.mean(), standard_error(dev)
rb, rb_se = reduced_bias(N, dev)
pooled = (N * mean).sum() / N.sum()
pooled_se = sigma / np.sqrt(N.sum())
assert bias > 5 * bias_se and rb > 5 * rb_se
assert abs(pooled - E) < 4 * pooled_se
share = K / N
assert abs(K.sum() / N.sum() - p_out) < 4 * np.sqrt(p_out / N.sum())
assert share.mean() < p_out - 5 * standard_error(share)
ev = physical_constants["Hartree energy in eV"][0]
print(f"target = {target} Ha, minimum length = {N_MIN}, runs = {runs}")
print(f"zeta=0.8: n_star = {(sigma / target)**2:.0f}, "
      f"mean N = {N.mean():.1f}, median N = {np.median(N):.0f}")
print(f"  mean stopped energy = {mean.mean():.5f} Ha")
print(f"  direct bias = {bias:.5f} +- {bias_se:.5f} Ha = {bias * ev:.4f} eV")
print(f"  bias from -Cov(N,mean)/<N> = {rb:.5f} +- {rb_se:.5f} Ha")
print(f"  bias / target = {rb / target:.3f}")
print(f"  length-weighted energy = {pooled:.5f} +- {pooled_se:.5f} Ha")
print(f"  outlier: E_L < {cut:.3f} Ha, r < {r_cut:.4f} bohr")
print(f"  outlier probability = {p_out:.6f}")
print(f"  pooled outlier share = {K.sum() / N.sum():.6f}")
print(f"  run-averaged outlier share = {share.mean():.6f}")
for label, group in (("without", K == 0), ("with", K > 0)):
    print(f"  runs {label} outlier: fraction {group.mean():.3f}, "
          f"mean N {N[group].mean():.1f}, energy {mean[group].mean():.5f} Ha")
d100, n100 = dev.reshape(-1, 100), N.reshape(-1, 100)
equal = np.sqrt((d100.mean(axis=1)**2).mean())
weighted = np.sqrt((((n100 * d100).sum(axis=1) / n100.sum(axis=1))**2).mean())
print(f"  rms error of 100-run average, equal weights = {equal:.5f} Ha")
print(f"  rms error of 100-run average, length weights = {weighted:.5f} Ha")
print(f"  runs at which standard error equals bias = {(dev.std() / rb)**2:.0f}")

# Fixed length at the same mean cost
n_fixed = int(round(N.mean()))
x = hydrogen_draw(0.8)((runs, n_fixed))
fixed_dev = x.mean(axis=1) - E
fixed_err = x.std(axis=1, ddof=1) / np.sqrt(n_fixed)
del x
assert abs(fixed_dev.mean()) < 4 * standard_error(fixed_dev)
print(f"fixed length {n_fixed}: bias = {fixed_dev.mean():.5f} "
      f"+- {standard_error(fixed_dev):.5f} Ha")
for label, d, e in (("stopped", dev, err), ("fixed", fixed_dev, fixed_err)):
    print(f"  {label}: rms error {np.sqrt((d**2).mean()):.5f} Ha, "
          f"above E {(d > 0).mean():.3f}, "
          f"within 2 error bars {(abs(d) < 2 * e).mean():.3f}")

# Independent pilot fixes the length; only fresh data enter the mean
pilot = hydrogen_draw(0.8)((runs, 100)).var(axis=1, ddof=1)
n_prod = np.maximum(np.ceil(pilot / target**2).astype(int), N_MIN)
starts = np.concatenate(([0], np.cumsum(n_prod)[:-1]))
fresh = hydrogen_draw(0.8)(int(n_prod.sum()))
pilot_dev = np.add.reduceat(fresh, starts) / n_prod - E
del fresh
assert abs(pilot_dev.mean()) < 4 * standard_error(pilot_dev)
print(f"pilot of 100 samples: mean production length = {n_prod.mean():.1f}")
print(f"  bias = {pilot_dev.mean():.5f} +- {standard_error(pilot_dev):.5f} Ha")

# Opposite tail at the same exact energy
E2, sigma2 = model[1.2]
N2, mean2, _, _ = stopped_runs(hydrogen_draw(1.2), target, runs)
b2, b2_se = reduced_bias(N2, mean2 - E2)
assert (mean2 - E2).mean() < -5 * standard_error(mean2) and b2 < -5 * b2_se
assert abs((N2 * (mean2 - E2)).sum() / N2.sum()) < 4 * sigma2 / np.sqrt(N2.sum())
print(f"zeta=1.2: n_star = {(sigma2 / target)**2:.0f}, mean N = {N2.mean():.1f}")
print(f"  mean stopped energy = {mean2.mean():.5f} Ha")
print(f"  bias = {b2:.5f} +- {b2_se:.5f} Ha")
gap = mean.mean() - mean2.mean()
print(f"false energy difference = {gap:.5f} Ha = {gap * ev:.4f} eV")

# Tighter targets for the heavy tail
for tight, count in ((0.005, 10000), (0.0025, 2500)):
    Nt, mt, _, _ = stopped_runs(hydrogen_draw(0.8), tight, count)
    bt, bt_se = reduced_bias(Nt, mt - E)
    assert bt > 5 * bt_se
    print(f"zeta=0.8, target {tight} Ha: mean N = {Nt.mean():.0f}, "
          f"bias = {bt:.6f} +- {bt_se:.6f} Ha, ratio {bt / tight:.3f}")

# Same heavy tail with random signs: no skewness, no bias
def symmetric_draw(shape):
    sign = 2 * rng.integers(0, 2, shape) - 1
    return E + sign * (hydrogen_draw(0.8)(shape) - E)


Ns, ms, _, _ = stopped_runs(symmetric_draw, target, runs)
bs, bs_se = reduced_bias(Ns, ms - E)
assert abs(bs) < 4 * bs_se
print(f"symmetrised tail: mean N = {Ns.mean():.1f}, "
      f"bias = {bs:.6f} +- {bs_se:.6f} Ha")

# Light-tailed skewed case: quantitative test of the small-target law
alpha, osc_target = 0.8, 0.009


def osc_average(function):
    norm = 4 * np.pi * (alpha / np.pi)**1.5
    return quad(lambda x: function(oscillator_energy(x, alpha)) * norm
                * x**2 * np.exp(-alpha * x**2), 0, np.inf)[0]


osc_E = osc_average(lambda e: e)
osc_var = osc_average(lambda e: (e - osc_E)**2)
osc_mu3 = osc_average(lambda e: (e - osc_E)**3)
n_star = osc_var / osc_target**2
predicted = -osc_mu3 / (osc_var * n_star)
No, mo, _, _ = stopped_runs(
    lambda shape: oscillator_energy(
        np.sqrt(rng.standard_gamma(1.5, shape) / alpha), alpha),
    osc_target, 12000)
bo, bo_se = reduced_bias(No, mo - osc_E)
assert abs(bo - predicted) < 0.12 * abs(predicted) + 3 * bo_se
assert abs((No * (mo - osc_E)).sum() / No.sum()) < 4 * np.sqrt(osc_var / No.sum())
print(f"oscillator alpha={alpha}: E = {osc_E:.4f}, "
      f"sigma = {np.sqrt(osc_var):.4f} hbar*omega")
print(f"  skewness = {osc_mu3 / osc_var**1.5:.4f}, "
      f"target = {osc_target} hbar*omega")
print(f"  n_star = {n_star:.1f}, mean N = {No.mean():.1f}")
print(f"  predicted bias = {predicted:.6f} hbar*omega")
print(f"  measured bias = {bo:.6f} +- {bo_se:.6f} hbar*omega")
print("all good")
```

Output:

```
zeta=0.8: exact E = -0.4800 Ha, sigma = 0.1600 Ha
  scaled third moment gained per far-tail decade of cut-off = -9.209
zeta=1.2: exact E = -0.4800 Ha, sigma = 0.2400 Ha
  scaled third moment gained per far-tail decade of cut-off = 9.209
target = 0.01 Ha, minimum length = 30, runs = 20000
zeta=0.8: n_star = 256, mean N = 174.0, median N = 153
  mean stopped energy = -0.47415 Ha
  direct bias = 0.00585 +- 0.00009 Ha = 0.1591 eV
  bias from -Cov(N,mean)/<N> = 0.00570 +- 0.00006 Ha
  bias / target = 0.570
  length-weighted energy = -0.47986 +- 0.00009 Ha
  outlier: E_L < -1.920 Ha, r < 0.1250 bohr
  outlier probability = 0.001148
  pooled outlier share = 0.001116
  run-averaged outlier share = 0.000550
  runs without outlier: fraction 0.852, mean N 141.7, energy -0.47212 Ha
  runs with outlier: fraction 0.148, mean N 360.1, energy -0.48583 Ha
  rms error of 100-run average, equal weights = 0.00599 Ha
  rms error of 100-run average, length weights = 0.00116 Ha
  runs at which standard error equals bias = 5
fixed length 174: bias = -0.00004 +- 0.00008 Ha
  stopped: rms error 0.01459 Ha, above E 0.628, within 2 error bars 0.852
  fixed: rms error 0.01200 Ha, above E 0.536, within 2 error bars 0.928
pilot of 100 samples: mean production length = 242.9
  bias = 0.00006 +- 0.00009 Ha
zeta=1.2: n_star = 576, mean N = 457.3
  mean stopped energy = -0.48371 Ha
  bias = -0.00364 +- 0.00005 Ha
false energy difference = 0.00955 Ha = 0.2599 eV
zeta=0.8, target 0.005 Ha: mean N = 858, bias = 0.001324 +- 0.000024 Ha, ratio 0.265
zeta=0.8, target 0.0025 Ha: mean N = 3811, bias = 0.000379 +- 0.000017 Ha, ratio 0.151
symmetrised tail: mean N = 178.4, bias = 0.000008 +- 0.000047 Ha
oscillator alpha=0.8: E = 1.5375, sigma = 0.2756 hbar*omega
  skewness = 1.6330, target = 0.009 hbar*omega
  n_star = 937.5, mean N = 932.8
  predicted bias = -0.000480 hbar*omega
  measured bias = -0.000493 +- 0.000008 hbar*omega
all good
```
